# Mirror symmetry and switching polarity in spin-orbit-torque devices

## Problem

A thin magnetic film lies on a heavy-metal layer. The film normal is $z$, and the magnetization prefers to point along $+z$ ("up") or $-z$ ("down"). A current pulse of density $J$ flows along $x$. A bias field $B_x$, also along $x$, stays on during and after the pulse. Both $J$ and $B_x$ are signed quantities.

The undriven device is unchanged by the mirror operations $x\to-x$ and $y\to-y$. There is no stray field along $z$.

1. How does the written state change when $J$, $B_x$ or both are reversed?
2. Can the current write a chosen state when $B_x=0$?
3. Which state is written for positive $J$ and $B_x$, and what current is needed if it is raised slowly?

For the third question, treat the film as a single unit vector $\mathbf m$ with Gilbert damping $\alpha$:

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm tot}+\alpha\,\mathbf m\times\dot{\mathbf m},$$

$$\mathbf B_{\rm tot}=\mathbf B+B_K m_z\hat{\mathbf z}+\chi J\,\mathbf m\times\hat{\mathbf y}.$$

Here $\gamma>0$, $\mathbf B$ is the applied field and $B_K$ is the anisotropy field. The last term is the damping-like spin-orbit field. Its coefficient $\chi$ carries the sign of the spin-orbit torque.

This model describes uniform rotation without thermal activation. Extended films often reverse by domain nucleation and wall motion instead, so its threshold current should not be applied to them directly.

The parameters are round model values: $B_K=200$ mT, $|B_x|=40$ mT, $\alpha=0.5$ and $\chi=6$ mT per $10^{11}\ \mathrm{A/m^2}$. The pulse has $|J|=14\times10^{11}\ \mathrm{A/m^2}$ and lasts 2 ns, followed by 6 ns of relaxation. The large damping keeps precession short and is not meant as typical.

## First estimate by scaling

Since

$$\mathbf m\times\hat{\mathbf y}=(-m_z,\,0,\,m_x),$$

the damping-like field has the vertical component $\chi J m_x$. A weak bias tilts the magnetization by $m_x\approx B_x/B_K$, so

$$B_z^{\rm eff}\sim \chi J\,\frac{B_x}{B_K}.$$

With $\chi J=6\times14=84$ mT and $B_x/B_K=0.2$, this is about 17 mT. The estimate is odd in $J$ and odd in $B_x$, and it favours up when $\chi JB_x>0$.

For the size of the current, compare the damping-like field with the anisotropy. If $\mathbf m$ makes an angle $\vartheta$ with $z$, the anisotropy field component that turns it back is $B_K\sin\vartheta\cos\vartheta=\tfrac12B_K\sin2\vartheta$, which is at most $B_K/2$. Neglecting the bias,

$$|\chi J|\sim\frac{B_K}{2}=100\ \mathrm{mT},\qquad |J|\sim\frac{100}{6}\approx16.7\times10^{11}\ \mathrm{A/m^2}.$$

This leaves two gaps. The polarity rule came from a small-tilt expression, although the magnetization turns through large angles, and the threshold ignores the bias.

## Exact solution

### How the quantities transform

Let $R$ be the matrix of a mirror, with $\det R=-1$. Current density is a polar vector and becomes $R\mathbf J$. A magnetic moment is built from products $\mathbf r\times\mathbf v$ of two polar vectors. Because

$$(R\mathbf r)\times(R\mathbf v)=\det(R)\,R(\mathbf r\times\mathbf v),$$

it transforms with $A=\det(R)R=-R$. Magnetic field obeys the same axial rule. As a check, the field of a wire at one point is $(0.2517,\,0.6439,\,1.3778)$ in arbitrary units. After wire and point are mirrored by $y\to-y$, it is $(-0.2517,\,0.6439,\,-1.3778)$: the component normal to the mirror plane is kept and the other two are reversed.

The two mirrors therefore act as follows.

- $M_y$ ($y\to-y$): $J\to J$, $B_x\to-B_x$, $(m_x,m_y,m_z)\to(-m_x,m_y,-m_z)$.
- $M_x$ ($x\to-x$): $J\to-J$, $B_x\to B_x$, $(m_x,m_y,m_z)\to(m_x,-m_y,-m_z)$.

Both exchange up and down. $M_y$ reverses only the bias, and $M_x$ reverses only the current.

The model respects these rules. For either mirror $\det A=1$, so $A$ is a proper rotation and $(A\mathbf a)\times(A\mathbf b)=A(\mathbf a\times\mathbf b)$. It remains to check that $\mathbf B_{\rm tot}$ becomes $A\mathbf B_{\rm tot}$:

- The applied field does so by the axial rule.
- For the anisotropy term, $m_z\to-m_z$ gives $-B_Km_z\hat{\mathbf z}$, which equals $A(B_Km_z\hat{\mathbf z})$ because $A\hat{\mathbf z}=-\hat{\mathbf z}$.
- For the current term, $M_y$ has $J'=J$ and $A\hat{\mathbf y}=\hat{\mathbf y}$, while $M_x$ has $J'=-J$ and $A\hat{\mathbf y}=-\hat{\mathbf y}$. In both cases $J'\hat{\mathbf y}=A(J\hat{\mathbf y})$, so $J'(A\mathbf m)\times\hat{\mathbf y}=A(J\,\mathbf m\times\hat{\mathbf y})$.

The last relation also admits a field-like term proportional to $J\hat{\mathbf y}$, so adding one would not change the symmetry argument.

### From trajectories to polarity

Let $F(s;J,B_x)=\pm1$ be the final sign of $m_z$ after a pulse that starts from the stored state $s=\pm1$. The mirror image of a possible trajectory is a possible trajectory under the mirrored drive. Its initial state must be mirrored too:

$$M_y:\quad F(-s;J,-B_x)=-F(s;J,B_x),$$

$$M_x:\quad F(-s;-J,B_x)=-F(s;J,B_x).$$

Suppose the pulse writes the same state from both starts, so that $F(s;J,B_x)=P(J,B_x)$ for $s=\pm1$. The right-hand sides then do not depend on $s$, so neither do the left-hand sides, and

$$P(J,-B_x)=-P(J,B_x),\qquad P(-J,B_x)=-P(J,B_x).$$

Applying both gives $P(-J,-B_x)=P(J,B_x)$. The product of the mirrors is a half turn about $z$, which leaves $m_z$ alone. This answers the first question: **reversing either the current or the bias reverses the written state, and reversing both restores it.** For fixed magnitudes and pulse shape,

$$P=\eta\,\mathrm{sgn}(JB_x),\qquad \eta=\pm1.$$

Symmetry does not determine $\eta$, nor does it guarantee that the pulse switches anything. If the current is too weak and each state survives, $F=s$. This satisfies both mirror relations, but no polarity $P$ exists.

A stray field $B_z$ changes sign under both mirrors. If it stays fixed while $J$ or $B_x$ is reversed, the two experiments are no longer mirror images and the rule can fail. With thermal noise, the relations hold for switching probabilities instead of single outcomes.

### Zero bias

At $B_x=0$, $M_y$ leaves the whole drive unchanged, and

$$F(-s;J,0)=-F(s;J,0).$$

The two starts must end in opposite states. The pulse may preserve both states or exchange them, but it cannot write one chosen state. This answers the second question. A transverse field $B_y$ does not help, because $M_y$ leaves it unchanged as well.

### Sign and threshold

Take $\chi J>0$ and $B_x>0$, and look for equilibria in the $xz$ plane, with

$$\mathbf m=(\cos\theta,0,\sin\theta),\qquad \hat{\mathbf e}=(-\sin\theta,0,\cos\theta).$$

The vector $\hat{\mathbf e}$ is the direction of increasing $\theta$, and $\mathbf m\times\hat{\mathbf y}=\hat{\mathbf e}$. The field component along it is

$$b_\theta=\hat{\mathbf e}\cdot\mathbf B_{\rm tot}=\chi J-g(\theta),\qquad g(\theta)=\sin\theta\,(B_x-B_K\cos\theta).$$

Equilibrium requires $\chi J=g(\theta)$. With $h=B_x/B_K<1$, the rest states at $J=0$ have $\cos\theta=h$, with $\sin\theta>0$ for up and $\sin\theta<0$ for down.

To find their stability, displace $\mathbf m$ by small amounts $u$ along $\hat{\mathbf e}$ and $v$ along $\hat{\mathbf y}$. The transverse field becomes

$$b_\theta=-k_\theta u,\qquad b_y=-k_y v,$$

$$k_\theta=g'(\theta)=B_x\cos\theta-B_K\cos2\theta,$$

$$k_y=\mathbf m\cdot\mathbf B_{\rm tot}=B_K\sin^2\theta+B_x\cos\theta.$$

The expression for $b_y$ arises because $\mathbf B_{\rm tot}$ has no $y$ component, while the transverse direction tilts to $\hat{\mathbf y}-v\mathbf m$.

Next, solve the equation of motion for $\dot{\mathbf m}$. Taking its cross product with $\mathbf m$ and using $\mathbf m\cdot\dot{\mathbf m}=0$ gives

$$\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf B_{\rm tot})-\alpha\dot{\mathbf m}.$$

Inserting this in the original equation yields

$$\dot{\mathbf m}=-\gamma'\left[\mathbf m\times\mathbf B_{\rm tot}+\alpha\,\mathbf m\times(\mathbf m\times\mathbf B_{\rm tot})\right],\qquad \gamma'=\frac{\gamma}{1+\alpha^2}.$$

With $\mathbf m\times\hat{\mathbf e}=-\hat{\mathbf y}$ and $\mathbf m\times\hat{\mathbf y}=\hat{\mathbf e}$, the linear equations are

$$\dot u=\gamma'(-\alpha k_\theta u+k_yv),\qquad \dot v=\gamma'(-k_\theta u-\alpha k_yv).$$

Their matrix has trace $-\alpha\gamma'(k_\theta+k_y)$ and determinant $(1+\alpha^2)\gamma'^2k_\theta k_y$. Stability needs a negative trace and a positive determinant, hence $k_\theta>0$ and $k_y>0$. Damping affects the rates but not this condition.

Now raise the current slowly from the down state. There $\sin\theta=-\sqrt{1-\cos^2\theta}$, and the balance reads

$$\chi J=B_K\sqrt{1-\cos^2\theta}\,(\cos\theta-h).$$

As $\chi J$ grows from zero, $\cos\theta$ grows from $h$. Both terms of $k_y$ are then non-negative and their sum is positive, so stability is lost when $k_\theta=0$. Writing $c=\cos\theta$ and $\cos2\theta=2c^2-1$,

$$2c^2-hc-1=0,\qquad c=\frac{h+\sqrt{h^2+8}}{4},$$

where the positive root belongs to the down branch. The threshold is

$$B_{\rm th}=B_K\sqrt{1-c^2}\,(c-h).$$

For $h=0.20$, $c=0.7589$ and $\sqrt{1-c^2}=0.6512$, so

$$B_{\rm th}=200\times0.6512\times0.5589\approx72.8\ \mathrm{mT},$$

$$J_{\rm th}=\frac{72.8}{6}\approx12.1\times10^{11}\ \mathrm{A/m^2}.$$

The up state moves the other way, towards $\theta>90^\circ$. The largest $g$ on its branch is at least its value at $\theta=135^\circ$, namely $B_K/2+B_x/\sqrt2$, which exceeds 100 mT. At the chosen 84 mT the down equilibrium has therefore gone while an up equilibrium remains. This points to $\eta=+1$ for $\chi>0$, but an equilibrium count does not prove where a trajectory ends. The integrated trajectories settle that for this pulse:

| sign of $J$ | sign of $B_x$ | final $m_z$, up start | final $m_z$, down start |
|---|---|---|---|
| $+$ | $+$ | $+0.9798$ | $+0.9798$ |
| $+$ | $-$ | $-0.9798$ | $-0.9798$ |
| $-$ | $+$ | $-0.9798$ | $-0.9798$ |
| $-$ | $-$ | $+0.9798$ | $+0.9798$ |

Positive $J$ and $B_x$ write up. The magnitude is the rest value $\sqrt{1-h^2}=\sqrt{0.96}$, since the bias remains on.

## Comparison

The scaling estimate gave the correct parity and sign. The mirror argument shows that the parity does not depend on small tilts: it holds for the full trajectory whenever one state is written from both starts.

The estimated threshold of 100 mT is 37% above the model's 72.8 mT, relative to the latter. The bias accounts for the difference. At $h=0$ the formula gives $c=1/\sqrt2$ and $B_{\rm th}=B_K/2$, which is the estimate. For small $h$, the first-order change of a maximum is found by evaluating the added term at the old maximum, where $\sqrt{1-c^2}=1/\sqrt2$:

$$B_{\rm th}\approx\frac{B_K}{2}-\frac{B_x}{\sqrt2}=100-28.3=71.7\ \mathrm{mT}.$$

This is 1.5% below the full result. In the opposite limit, $h\to1$, one finds $c\to1$ and $B_{\rm th}\to0$: the bias has pulled both stored states into the plane, and there is no perpendicular bit left to write.

In a staircase run, the damping-like field was raised by 1 mT every nanosecond. The down state crossed to positive $m_z$ at the 74 mT step, consistent with 72.8 mT given the step size and a slow escape just above threshold.

The zero-bias runs show two ways of failing to write a chosen state. At 84 mT, below the zero-bias threshold of 100 mT for a slowly raised current, the starts reach $m_z=\pm0.878$ during the pulse and return to $\pm1$. With a transverse bias of 40 mT they also keep their original signs.

The second way appears when the easy axis is tilted by $10^\circ$ towards $x$ and the current is raised to $30\times10^{11}\ \mathrm{A/m^2}$. This tilt preserves $M_y$, which leaves the axis in place and exchanges the two magnetization directions along it. The pulse drives both starts towards $+\hat{\mathbf y}$, where $m_z=0$. The printed remainder, $m_z=\pm2.4\times10^{-12}$, is below the solver's absolute tolerance of $10^{-10}$, so its sign is integration error and not a prediction of the model. The run ends with the two states exchanged, but that outcome carries no meaning beyond the opposite signs required by the mirror. In a device, thermal noise and small asymmetries would decide the final state. The result is a loss of memory, not a dependable toggle.

A tilt towards $y$ breaks $M_y$ and removes the obstacle. The damping-like term contributes

$$-\gamma\chi J\,\mathbf m\times(\mathbf m\times\hat{\mathbf y})=\gamma\chi J\,[\hat{\mathbf y}-\mathbf m(\mathbf m\cdot\hat{\mathbf y})]$$

to the torque, so a strong positive $\chi J$ pulls $\mathbf m$ towards $+\hat{\mathbf y}$. That direction lies nearer the upper end of the tilted axis, and damping completes the motion after the pulse. At $|J|=30\times10^{11}\ \mathrm{A/m^2}$ and no bias, both starts end at $m_z=+0.9848$ for positive $J$ and at $-0.9848$ for negative $J$. The mirror $M_x$ still maps this axis onto itself, which is why the polarity remains odd in the current. The remaining values are in the numerical output below.

## Table of computed values

```
wire field, arbitrary units: [0.2517 0.6439 1.3778]
field of wire mirrored x -> -x: [ 0.2517 -0.6439 -1.3778]
field of wire mirrored y -> -y: [-0.2517  0.6439 -1.3778]
mirror y violation, axis tilted to y: 9.58 rad/ns
BK = 200 mT, |Bx| = 40 mT, damping = 0.5
CHI = 6 mT per 1e11 A/m^2, |J| = 14e11 A/m^2
damping-like field = 84.0 mT
pulse = 2 ns, relaxation = 6 ns
gyromagnetic ratio = 0.17609 rad/(ns mT)
|dmz/dt| with m along the bias = 5.916 per ns
final mz from the up start and from the down start:
  J sign +1, Bx sign +1: +0.9798, +0.9798
  J sign +1, Bx sign -1: -0.9798, -0.9798
  J sign -1, Bx sign +1: -0.9798, -0.9798
  J sign -1, Bx sign -1: +0.9798, +0.9798
no bias, J = 14e11 A/m^2:
  mz at pulse end, up/down start: +8.78e-01, -8.78e-01
  final mz, up/down start: +1.0000, -1.0000
transverse bias 40 mT, J = 14e11 A/m^2:
  mz at pulse end, up/down start: +8.48e-01, -8.48e-01
  final mz, up/down start: +0.9798, -0.9798
axis tilted to x, no bias, J = 30e11 A/m^2:
  mz at pulse end, up/down start: +2.37e-12, -2.37e-12
  final mz, up/down start: -0.9848, +0.9848
axis tilted 10 deg to y, no bias, |J| = 30e11 A/m^2:
  J sign +1, final mz: +0.9848, +0.9848
  J sign -1, final mz: -0.9848, -0.9848
h = 0.20, cos(theta) at threshold = 0.7589
threshold damping-like field, formula = 72.79 mT
threshold current density = 12.13e11 A/m^2
staircase run: mz turns positive at the 74 mT step
```
